# Interface-trap energies probed by the conductance method at 77 K: a program that tests the result

```python
"""Result under test: the conductance peak of a flat density of interface traps
occurs when the surface Fermi level lies
    depth = theta * ln(x_peak * nu0 / omega)
below the conduction band.  theta = k_B T, omega = 2 pi frequency,
nu0 = sigma * v * Nc (cross section, mean speed, effective density of states),
x_peak = omega*tau at the loss maximum, tau = 1/(sigma * v * surface density).
Silicon and device parameters are rough typical values.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq, minimize_scalar

HARTREE_EV = sc.physical_constants["Hartree energy in eV"][0]
BOHR_CM = sc.physical_constants["Bohr radius"][0] * 100
TIME_S = sc.physical_constants["atomic unit of time"][0]
KB_EV = sc.k / sc.e
Q = sc.e

SIGMA = 1e-15                 # cm2
M_L, M_T = 0.916, 0.19        # electron masses
T_COLD, T_ROOM = 77.0, 300.0  # K
FREQS = (1e3, 1e6)            # Hz
DOPING, DONOR_DEPTH = 1e16, 0.045       # cm-3, eV
OXIDE_NM, TRAP_DENSITY = 10.0, 1e11     # nm, 1/(eV cm2)
MOBILITY, WAFER_CM = 1e4, 0.05          # cm2/Vs, cm
FLUCTUATION_EV, TAIL_EV = 0.020, 0.050  # rms band bending, tail energy
EPS_SI = 11.7 * sc.epsilon_0 / 100      # F/cm
EPS_OX = 3.9 * sc.epsilon_0 / 100       # F/cm


def band_quantities(temp):
    """Return Nc (cm-3), mean speed (cm/s), and nu0 (1/s)."""
    theta = KB_EV * temp / HARTREE_EV
    m_d = (M_L * M_T**2) ** (1 / 3)
    nc = 12 * (m_d * theta / (2 * np.pi)) ** 1.5
    kappa = np.sqrt(1 - M_T / M_L)
    shape = 0.5 * (np.sqrt(1 - kappa**2) + np.arcsin(kappa) / kappa)
    speed = np.sqrt(8 * theta / (np.pi * M_T)) * shape
    nc_cm, speed_cm = nc / BOHR_CM**3, speed * BOHR_CM / TIME_S
    return nc_cm, speed_cm, SIGMA * nc_cm * speed_cm


# Density of states and thermal flux by direct integration in k space
nodes, weights = np.polynomial.legendre.leggauss(160)
nodes, weights = 4 * (nodes + 1), 4 * weights
for temp in (T_COLD, T_ROOM):
    th = KB_EV * temp / HARTREE_EV
    kp = np.sqrt(M_T * th) * nodes[:, None]
    kz = np.sqrt(M_L * th) * nodes[None, :]
    cell = (weights[:, None] * weights[None, :]
            * np.sqrt(M_T * th) * np.sqrt(M_L * th))
    boltz = np.exp(-(kp**2 / M_T + kz**2 / M_L) / (2 * th))
    measure = 6 * 2 / (2 * np.pi) ** 3 * 2 * 2 * np.pi * kp * cell * boltz
    velocity = np.sqrt((kp / M_T) ** 2 + (kz / M_L) ** 2)
    nc_direct = measure.sum() / BOHR_CM**3
    flux_direct = (measure * velocity).sum() / BOHR_CM**2 / TIME_S
    nc_t, speed_t, nu_t = band_quantities(temp)
    assert abs(nc_direct / nc_t - 1) < 1e-5
    assert abs(SIGMA * flux_direct / nu_t - 1) < 1e-5

theta = KB_EV * T_COLD
nc, speed, nu0 = band_quantities(T_COLD)
nc_room, speed_room, nu_room = band_quantities(T_ROOM)
assert abs(nu_room / nu0 / (T_ROOM / T_COLD) ** 2 - 1) < 1e-10

t_grid = np.linspace(0, 8, 1601)


def degeneracy_ratio(depth):
    """Fermi-Dirac electron density divided by its Boltzmann value."""
    integrand = t_grid**2 * np.exp(-t_grid**2)
    integrand = integrand / (1 + np.exp(-t_grid**2 - depth / theta))
    return 4 / np.sqrt(np.pi) * integrand.sum() * (t_grid[1] - t_grid[0])


def density(depth):
    return nc * np.exp(-depth / theta) * degeneracy_ratio(depth)


# Emission law: equilibrium at several Fermi levels must give one rate
trap_depth = 0.08
for fermi_depth in (0.065, 0.08, 0.11):
    filled = 1 / (1 + np.exp((fermi_depth - trap_depth) / theta))
    emission = SIGMA * speed * density(fermi_depth) * (1 - filled) / filled
    assert abs(emission / (nu0 * np.exp(-trap_depth / theta)) - 1) < 1e-4

# Linear response from time integration of the nonlinear rate equation
drive = 1e-3
for f0, x in ((0.3, 2.0), (0.7, 0.8), (0.5, 4.0)):
    period = 2 * np.pi / x
    start = np.ceil(25 / period) * period
    times = start + period * np.arange(200) / 200

    def rate(t, f):
        return np.exp(drive * np.cos(x * t)) * (1 - f) - (1 - f0) / f0 * f

    sol = solve_ivp(rate, (0, start + period), [f0], method="DOP853",
                    t_eval=times, rtol=1e-10, atol=1e-12, max_step=0.1)
    response = 2 * np.mean(sol.y[0] * np.exp(-1j * x * times)) / drive
    assert abs(response - f0 * (1 - f0) / (1 + 1j * x * f0)) < 1e-5

# Flat trap density: explicit energy sum against the closed form
s = np.linspace(-40, 40, 8001)      # (trap energy - Fermi energy)/theta
ds = s[1] - s[0]
occ = 1 / (1 + np.exp(s))
empty = 1 / (1 + np.exp(-s))


def summed_response(x, slope=0.0):
    return np.sum(np.exp(slope * s) * occ * empty / (1 + 1j * x * occ)) * ds


def peak_of(loss, low=-1.0, high=4.0):
    best = minimize_scalar(lambda u: -loss(np.exp(u)), bounds=(low, high),
                           method="bounded", options={"xatol": 1e-9})
    return np.exp(best.x), -best.fun


for x in (0.2, 1.0, 5.0):
    closed = np.log(1 + 1j * x) / (1j * x)
    assert abs(summed_response(x) - closed) < 1e-8
x_peak = brentq(lambda x: 2 * x**2 / (1 + x**2) - np.log(1 + x**2), 1, 4)
x_sum, height = peak_of(lambda x: -summed_response(x).imag)
assert abs(x_sum - x_peak) < 1e-5
# A single level at the Fermi energy (half filled) peaks at omega*tau = 2
x_single, _ = peak_of(lambda x: -(0.25 / (1 + 0.5j * x)).imag)
assert abs(x_single - 2) < 1e-5

# Which trap energies supply the loss at the peak
loss_weight = occ**2 * empty * x_peak / (1 + (x_peak * occ) ** 2)
mean_s = np.sum(s * loss_weight) / loss_weight.sum()
rms_s = np.sqrt(np.sum((s - mean_s) ** 2 * loss_weight) / loss_weight.sum())


def occupancy_moment(power):
    return quad(lambda f: np.log((1 - f) / f) ** power
                * f / (1 + (x_peak * f) ** 2), 0, 1, limit=200)[0]


norm = occupancy_moment(0)
mean_f = occupancy_moment(1) / norm
rms_f = np.sqrt(occupancy_moment(2) / norm - mean_f**2)
assert abs(mean_s - mean_f) < 1e-5 and abs(rms_s - rms_f) < 1e-5


def probed_depth(freq, temp=T_COLD, x=x_peak):
    nu = band_quantities(temp)[2]
    return KB_EV * temp * np.log(x * nu / (2 * np.pi * freq))


# Window edges by brute force: explicit trap rates, search over Fermi level
depth_grid = np.linspace(0, 0.35, 7001)
emit_grid = nu0 * np.exp(-depth_grid / theta)


def brute_loss(fermi_depth, omega):
    capture = SIGMA * speed * density(fermi_depth)
    steady = capture / (capture + emit_grid)
    resp = capture * (1 - steady) / (1j * omega + capture + emit_grid)
    return -resp.imag.sum()


edges = [probed_depth(f) for f in FREQS]
for freq, edge in zip(FREQS, edges):
    found = minimize_scalar(lambda d: -brute_loss(d, 2 * np.pi * freq),
                            bounds=(0.03, 0.16), method="bounded",
                            options={"xatol": 1e-9}).x
    assert abs(found - edge) < 1e-5
assert abs(edges[0] - 0.10) < 2 * theta
assert abs(edges[1] - 0.05) < 2 * theta


# Bulk freeze-out and depletion of the surface
def space_charge(depth):
    ionized = DOPING / (1 + 2 * np.exp((DONOR_DEPTH - depth) / theta))
    return ionized - nc * np.exp(-depth / theta)


bulk_depth = brentq(space_charge, 0.005, 0.3)
bulk_n = nc * np.exp(-bulk_depth / theta)
assert bulk_depth < min(edges)


def surface_field(bending):
    area = quad(lambda p: space_charge(bulk_depth + p), 0, bending,
                epsabs=0, epsrel=1e-10)[0]
    return np.sqrt(2 * Q * area / EPS_SI)


c_ox = EPS_OX / (OXIDE_NM * 1e-7)
r_series = WAFER_CM / (Q * bulk_n * MOBILITY)
device = []
for freq, edge in zip(FREQS, edges):
    bend = edge - bulk_depth
    field = surface_field(bend)
    c_dep = Q * space_charge(edge) / field
    step = 1e-5
    c_numeric = EPS_SI * (surface_field(bend + step)
                          - surface_field(bend - step)) / (2 * step)
    assert abs(c_numeric / c_dep - 1) < 1e-4
    omega = 2 * np.pi * freq
    y_trap = omega * Q * TRAP_DENSITY * np.log(1 + 1j * x_peak) / x_peak
    z_ideal = 1 / (1j * omega * c_ox) + 1 / (1j * omega * c_dep + y_trap)
    g_ideal = (1 / z_ideal).real
    g_real = (1 / (z_ideal + r_series)).real
    device.append((bend, field / 1e6, c_dep * 1e6, g_real / g_ideal - 1))

# Surface-potential fluctuations and a trap density rising toward the band
width = FLUCTUATION_EV / theta
v = np.linspace(-8 * width, 8 * width, 4001)
gauss = np.exp(-0.5 * (v / width) ** 2)
gauss /= gauss.sum()


def blurred_loss(x):
    local = x * np.exp(v)
    return np.sum(gauss * np.log1p(local**2) / (2 * local))


x_blur, height_blur = peak_of(blurred_loss)
x_tail, _ = peak_of(lambda x: -summed_response(x, theta / TAIL_EV).imag)
simple_speed = np.sqrt(3 * sc.k * T_COLD / sc.m_e) * 100
sigma_centred = SIGMA * np.exp((0.075 - np.mean(edges)) / theta)

print(f"Temperature: {T_COLD:.0f} K")
print(f"Thermal energy: {theta:.5f} eV")
print(f"Cross section: {SIGMA:.1e} cm2")
print(f"Masses, longitudinal and transverse: {M_L}, {M_T} m_e")
print(f"Nc at 77 K: {nc:.3e} cm-3")
print(f"Mean thermal speed at 77 K: {speed:.3e} cm/s")
print(f"nu0 at 77 K: {nu0:.3e} 1/s")
print(f"omega*tau at peak, flat density: {x_peak:.4f}")
print(f"omega*tau at peak, half-filled level: {x_single:.4f}")
print(f"Peak G/omega over trap density: {height:.4f}")
for freq, edge in zip(FREQS, edges):
    print(f"Angular frequency at {freq:.0e} Hz: {2*np.pi*freq:.4e} 1/s")
    print(f"  probed depth: {edge:.4f} eV = {edge/HARTREE_EV:.6f} hartree")
    print(f"  with omega*tau = 1: {probed_depth(freq, x=1.0):.4f} eV")
    print(f"  at 300 K: {probed_depth(freq, T_ROOM):.4f} eV")
print(f"Window width at 77 K: {edges[0]-edges[1]:.4f} eV")
print(f"Mean contributing trap below Fermi level: {-mean_s*theta:.4f} eV")
print(f"Rms spread of contributing traps: {rms_s*theta:.4f} eV")
print(f"Shift per decade of cross section: {theta*np.log(10):.4f} eV")
print(f"Cross section centring window at 0.075 eV: {sigma_centred:.2e} cm2")
print(f"Doping: {DOPING:.1e} cm-3; donor depth: {DONOR_DEPTH:.3f} eV")
print(f"Bulk electron density at 77 K: {bulk_n:.3e} cm-3")
print(f"Bulk Fermi-level depth: {bulk_depth:.4f} eV")
print(f"Oxide: {OXIDE_NM:.0f} nm; capacitance: {c_ox*1e6:.4f} uF/cm2")
print(f"Trap density: {TRAP_DENSITY:.1e} 1/(eV cm2)")
print(f"Wafer: {WAFER_CM:.3f} cm; mobility: {MOBILITY:.1e} cm2/Vs")
print(f"Series resistance: {r_series:.5f} ohm cm2")
for freq, (bend, field, c_dep, change) in zip(FREQS, device):
    print(f"At {freq:.0e} Hz: band bending {bend:.4f} eV")
    print(f"  surface field: {field:.5f} MV/cm")
    print(f"  depletion capacitance: {c_dep:.4f} uF/cm2")
    print(f"  loss change from series resistance: {100*change:.3f} %")
print(f"Degeneracy change of density at 1 MHz edge: "
      f"{100*(degeneracy_ratio(edges[1])-1):.5f} %")
print(f"Rms band-bending fluctuation: {FLUCTUATION_EV:.3f} eV")
print(f"  omega*tau at peak: {x_blur:.3f}")
print(f"  shift of mean depth: {theta*np.log(x_blur/x_peak):+.4f} eV")
print(f"  peak height relative to uniform: {height_blur/height:.3f}")
print(f"Trap-density tail energy: {TAIL_EV:.3f} eV")
print(f"  shift of depth: {theta*np.log(x_tail/x_peak):+.4f} eV")
print(f"Shift of 1 kHz edge for +1 K: "
      f"{probed_depth(FREQS[0], T_COLD+1)-edges[0]:+.4f} eV")
print(f"Free-electron rms speed: {simple_speed:.3e} cm/s")
print(f"  shift if used: {theta*np.log(simple_speed/speed):+.4f} eV")
print("OK")
```

Output:

```
Temperature: 77 K
Thermal energy: 0.00664 eV
Cross section: 1.0e-15 cm2
Masses, longitudinal and transverse: 0.916, 0.19 m_e
Nc at 77 K: 3.560e+18 cm-3
Mean thermal speed at 77 K: 1.056e+07 cm/s
nu0 at 77 K: 3.760e+10 1/s
omega*tau at peak, flat density: 1.9803
omega*tau at peak, half-filled level: 2.0000
Peak G/omega over trap density: 0.4024
Angular frequency at 1e+03 Hz: 6.2832e+03 1/s
  probed depth: 0.1081 eV = 0.003972 hartree
  with omega*tau = 1: 0.1035 eV
  at 300 K: 0.4914 eV
Angular frequency at 1e+06 Hz: 6.2832e+06 1/s
  probed depth: 0.0622 eV = 0.002287 hartree
  with omega*tau = 1: 0.0577 eV
  at 300 K: 0.3128 eV
Window width at 77 K: 0.0458 eV
Mean contributing trap below Fermi level: 0.0024 eV
Rms spread of contributing traps: 0.0097 eV
Shift per decade of cross section: 0.0153 eV
Cross section centring window at 0.075 eV: 2.16e-16 cm2
Doping: 1.0e+16 cm-3; donor depth: 0.045 eV
Bulk electron density at 77 K: 3.596e+15 cm-3
Bulk Fermi-level depth: 0.0458 eV
Oxide: 10 nm; capacitance: 0.3453 uF/cm2
Trap density: 1.0e+11 1/(eV cm2)
Wafer: 0.050 cm; mobility: 1.0e+04 cm2/Vs
Series resistance: 0.00868 ohm cm2
At 1e+03 Hz: band bending 0.0623 eV
  surface field: 0.01282 MV/cm
  depletion capacitance: 0.1250 uF/cm2
  loss change from series resistance: 0.015 %
At 1e+06 Hz: band bending 0.0165 eV
  surface field: 0.00510 MV/cm
  depletion capacitance: 0.2639 uF/cm2
  loss change from series resistance: 62.941 %
Degeneracy change of density at 1 MHz edge: -0.00298 %
Rms band-bending fluctuation: 0.020 eV
  omega*tau at peak: 2.536
  shift of mean depth: +0.0016 eV
  peak height relative to uniform: 0.445
Trap-density tail energy: 0.050 eV
  shift of depth: +0.0010 eV
Shift of 1 kHz edge for +1 K: +0.0016 eV
Free-electron rms speed: 5.917e+06 cm/s
  shift if used: -0.0038 eV
OK
```
